# Normal kinetic energy of sputtered atoms leaving a flat target: a numerical check

```python
"""
Result under test: atoms leave a flat target with the Thompson flux spectrum
f(E) = 2 U E/(E+U)^3 and a cosine angular law, independent of each other.
The flux distribution of normal energy Ez = E cos^2(theta) is then
p(Ez) = U/(Ez+U)^2, largest at Ez = 0, whereas f(E) is largest at E = U/2.
U: surface binding energy. theta: angle to the surface normal.
Inside the functions energies are in units of U (x = E/U, e = Ez/U).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import minimize_scalar
from scipy.special import expn

nodes, weights = np.polynomial.legendre.leggauss(60)


def thompson(x):
    return 2 * x / (1 + x)**3


def normal_density(e):
    return 1 / (1 + e)**2


def fraction_above(e, spectrum, top=np.inf, n=1.0):
    """Fraction with E cos^2(theta) > e, by integration over E and theta."""
    def integrand(x):
        theta_max = np.arccos(np.sqrt(min(1.0, e / x)))
        theta = 0.5 * theta_max * (nodes + 1)
        law = (n + 1) * np.cos(theta)**n * np.sin(theta)
        return spectrum(x) * 0.5 * theta_max * np.dot(weights, law)
    return quad(integrand, e, top, epsabs=1e-10, epsrel=1e-10, limit=300)[0]


def slope_density(e, spectrum, top=np.inf, n=1.0, h=1e-3):
    """Density as minus the numerical derivative of the fraction above e."""
    return (fraction_above(e - h, spectrum, top, n)
            - fraction_above(e + h, spectrum, top, n)) / (2 * h)


def peak_of(density, low, high):
    return minimize_scalar(lambda y: -density(y), bounds=(low, high),
                           method="bounded", options={"xatol": 1e-8}).x


# --- main law against the double integral over energy and angle
for e in (0.05, 0.5, 1.0, 4.0, 20.0):
    assert abs(fraction_above(e, thompson) - 1 / (1 + e)) < 1e-7
    assert abs(slope_density(e, thompson) - normal_density(e)) < 1e-5
# inverse relation f(E) = -E p'(E), from second differences
for e in (0.5, 1.0, 3.0):
    h = 0.02
    second = (fraction_above(e + h, thompson) - 2 * fraction_above(e, thompson)
              + fraction_above(e - h, thompson)) / h**2
    assert abs(e * second / thompson(e) - 1) < 1e-3

# --- peaks, medians and truncated mean
peak_total = peak_of(thompson, 0.01, 5)
peak_speed = peak_of(lambda y: y * normal_density(y * y), 0.01, 5)**2
assert abs(peak_total - 0.5) < 1e-5
assert abs(peak_speed - 1 / 3) < 1e-5
median_total = 1 / (np.sqrt(2) - 1)
assert abs(quad(thompson, 0, median_total)[0] - 0.5) < 1e-9
for top in (10.0, 1000.0):
    mean_cut = quad(lambda e: e * normal_density(e), 0, top, limit=300)[0]
    assert abs(mean_cut - (np.log(1 + top) - top / (1 + top))) < 1e-6

# --- simulation: isotropic cascade with flux ~ E'^-2 meets a planar barrier
rng = np.random.default_rng(7)
count = 4_000_000
cos_in = rng.random(count)                       # isotropic directions
cos_in = cos_in[rng.random(count) < cos_in]      # crossing rate ~ cosine
energy_in = 1 / (1 - rng.random(cos_in.size))    # E'^-2 law above U
normal_out = energy_in * cos_in**2 - 1
escaped = normal_out > 0
normal_out = normal_out[escaped]
total_out = normal_out + (energy_in * (1 - cos_in**2))[escaped]
n_out = normal_out.size
ranks = (np.arange(n_out) + 0.5) / n_out
sorted_normal, sorted_total = np.sort(normal_out), np.sort(total_out)
gap_normal = np.max(np.abs(ranks - sorted_normal / (1 + sorted_normal)))
gap_total = np.max(np.abs(ranks - (sorted_total / (1 + sorted_total))**2))
# 2.5/sqrt(N) is far outside the statistical spread of the largest gap
assert max(gap_normal, gap_total) < 2.5 / np.sqrt(n_out)
cos2_out = normal_out / total_out
for group in (total_out < 1, total_out > 5):     # cosine law at each energy
    sample = cos2_out[group]
    assert abs(sample.mean() - 0.5) < 5 * np.sqrt(1 / 12 / sample.size)
    assert abs((sample**2).mean() - 1 / 3) < 5 * np.sqrt(4 / 45 / sample.size)
edges = np.arange(0, 3.01, 0.2)
hist_normal = np.histogram(normal_out, edges)[0]
hist_total = np.histogram(total_out, edges)[0]
assert np.argmax(hist_normal) == 0
assert np.argmax(hist_total) == 2                # bin from 0.4 U to 0.6 U

# --- example inputs: copper sputtered by argon, rough typical values
U = 3.5                  # eV
ion_energy = 500.0       # eV
mass_ar, mass_cu = 39.95, 63.55   # atomic mass units
threshold = 20.0         # eV
pressure = 0.1           # mTorr
temperature = 300.0      # K
distance = 10.0          # cm
cross_section = 0.25     # nm^2
m_cascade = 0.1          # inner flux ~ E'^-(2-2m)
n_over = 1.5             # angular law cos^n
n_under = 0.8
e_thr = threshold / U

# --- upper cutoff: Thompson factor 1 - sqrt((E+U)/W)
transfer = 4 * mass_ar * mass_cu / (mass_ar + mass_cu)**2
W = transfer * ion_energy
w = W / U


def cut_shape(x):
    return x / (1 + x)**3 * (1 - np.sqrt((1 + x) / w))


cut_norm = quad(cut_shape, 0, w - 1, limit=300)[0]


def cut_spectrum(x):
    return cut_shape(x) / cut_norm


def cut_normal(e):
    s = 1 + e
    norm = 0.5 - 4 / (3 * np.sqrt(w)) + 1 / w - 1 / (6 * w**2)
    return (0.5 / s**2 - 2 / (3 * np.sqrt(w) * s**1.5) + 1 / (6 * w**2)) / norm


for e in (0.1, 1.0, 10.0):
    assert abs(slope_density(e, cut_spectrum, w - 1) - cut_normal(e)) < 1e-5
assert np.all(np.diff(cut_normal(np.linspace(0, w - 1, 2000))) < 0)
mean_E = U * quad(lambda x: x * cut_spectrum(x), 0, w - 1, limit=300)[0]
mean_Ez = U * quad(lambda e: e * cut_normal(e), 0, w - 1, limit=300)[0]
assert abs(mean_Ez / mean_E - 0.5) < 1e-6
above_cut = quad(cut_normal, e_thr, w - 1, limit=300)[0]

# --- other cascade exponent
def soft_shape(x):
    return x / (1 + x)**(3 - 2 * m_cascade)


soft_norm = quad(soft_shape, 0, np.inf, limit=300)[0]
above_soft = (1 + e_thr)**(-(1 - 2 * m_cascade))
for e in (0.5, e_thr):
    direct = fraction_above(e, lambda x: soft_shape(x) / soft_norm)
    assert abs(direct - (1 + e)**(-(1 - 2 * m_cascade))) < 1e-5

# --- emission law cos^n
def power_density(e, n):
    a = (n - 1) / 2
    tail = quad(lambda x: 2 * x**(-a) / (1 + x)**3, e, np.inf,
                epsabs=1e-11, limit=300)[0]
    return (n + 1) / 2 * e**a * tail


for e in (0.1, 1.0, 5.0):
    assert abs(slope_density(e, thompson, n=n_over)
               - power_density(e, n_over)) < 1e-4
peak_over = peak_of(lambda e: power_density(e, n_over), 1e-4, 2)
assert power_density(1e-6, n_over) < 0.1 * power_density(peak_over, n_over)
under_growth = power_density(1e-6, n_under) / power_density(1e-4, n_under)
assert abs(under_growth / 100**((1 - n_under) / 2) - 1) < 0.01
above_over = fraction_above(e_thr, thompson, n=n_over)

# --- gas scattering on the way to a parallel substrate
pressure_pa = pressure * 1e-3 * const.torr
free_path = (const.k * temperature
             / (pressure_pa * cross_section * 1e-18)) * 100   # cm
tau = distance / free_path


def unscattered(e):
    """Density of atoms arriving without collision (path = distance/cos)."""
    return quad(lambda c: 2 / c * thompson(e / c**2) * np.exp(-tau / c),
                0, 1, epsabs=1e-10, limit=300)[0]


low_part = quad(unscattered, 0, 1, epsabs=1e-7, limit=200)[0]
high_part = quad(unscattered, 1, np.inf, epsabs=1e-7, limit=200)[0]
arriving = low_part + high_part
assert abs(arriving - 2 * expn(3, tau)) < 1e-5
peak_gas = peak_of(unscattered, 1e-3, 2)
assert unscattered(1e-6) < 0.1 * unscattered(peak_gas)
above_gas = quad(unscattered, e_thr, np.inf, epsabs=1e-8)[0] / arriving

# --- printed numbers
above_normal = 1 / (1 + e_thr)
above_total = 1 - (e_thr / (1 + e_thr))**2
print(f"Surface binding energy U (rough, Cu): {U:.1f} eV")
print(f"Argon ion energy: {ion_energy:.0f} eV")
print(f"Masses Ar, Cu: {mass_ar:.2f}, {mass_cu:.2f} u")
print(f"Peak of total-energy spectrum: {peak_total * U:.2f} eV")
print(f"Ez at peak of flux per unit normal speed: {peak_speed * U:.2f} eV")
for energy in (0.0, U / 2, U, threshold):
    print(f"At {energy:.2f} eV: f = {thompson(energy / U) / U:.5f}, "
          f"p = {normal_density(energy / U) / U:.5f} per eV")
print(f"Median total energy: {median_total * U:.2f} eV")
print(f"Median normal energy (simulation): {np.median(normal_out) * U:.2f} eV")
print(f"Simulated escaped atoms: {n_out}")
print(f"Largest gap in cumulative p, simulation: {gap_normal:.5f}")
print(f"Largest gap in cumulative f, simulation: {gap_total:.5f}")
print(f"Simulated share with Ez < 0.2 U: {hist_normal[0] / n_out:.4f}")
print(f"Simulated share with E < 0.2 U: {hist_total[0] / n_out:.4f}")
print(f"Threshold energy: {threshold:.0f} eV")
print(f"Fraction with E above threshold: {above_total:.4f}")
print(f"Fraction with Ez above threshold: {above_normal:.4f}")
print(f"Ratio of these fractions: {above_total / above_normal:.3f}")
print(f"Energy transfer factor Ar to Cu: {transfer:.4f}")
print(f"Largest recoil energy W: {W:.1f} eV")
print(f"With cutoff, mean E: {mean_E:.2f} eV")
print(f"With cutoff, mean Ez: {mean_Ez:.2f} eV")
print(f"With cutoff, p at zero: {cut_normal(0.0) / U:.5f} per eV")
print(f"With cutoff, fraction Ez above threshold: {above_cut:.4f}")
print(f"Cascade parameter m: {m_cascade:.1f}")
print(f"With this m, fraction Ez above threshold: {above_soft:.4f}")
print(f"Over-cosine exponent n: {n_over:.1f}")
print(f"With this n, peak of Ez density: {peak_over * U:.3f} eV")
print(f"With this n, fraction Ez above threshold: {above_over:.4f}")
print(f"Under-cosine exponent n: {n_under:.1f}")
print(f"Its density ratio, Ez = 1e-6 U to 1e-4 U: {under_growth:.3f}")
print(f"Gas pressure: {pressure:.1f} mTorr")
print(f"Gas temperature: {temperature:.0f} K")
print(f"Collision cross-section (rough): {cross_section:.2f} nm^2")
print(f"Target-substrate distance: {distance:.0f} cm")
print(f"Mean free path: {free_path:.1f} cm")
print(f"Distance over mean free path: {tau:.4f}")
print(f"Fraction arriving unscattered: {arriving:.4f}")
print(f"Unscattered flux, peak of Ez density: {peak_gas * U:.3f} eV")
print(f"Unscattered flux, fraction Ez above threshold: {above_gas:.4f}")
print("verified")
```

It prints:

```
Surface binding energy U (rough, Cu): 3.5 eV
Argon ion energy: 500 eV
Masses Ar, Cu: 39.95, 63.55 u
Peak of total-energy spectrum: 1.75 eV
Ez at peak of flux per unit normal speed: 1.17 eV
At 0.00 eV: f = 0.00000, p = 0.28571 per eV
At 1.75 eV: f = 0.08466, p = 0.12698 per eV
At 3.50 eV: f = 0.07143, p = 0.07143 per eV
At 20.00 eV: f = 0.01079, p = 0.00634 per eV
Median total energy: 8.45 eV
Median normal energy (simulation): 3.50 eV
Simulated escaped atoms: 997989
Largest gap in cumulative p, simulation: 0.00094
Largest gap in cumulative f, simulation: 0.00091
Simulated share with Ez < 0.2 U: 0.1658
Simulated share with E < 0.2 U: 0.0276
Threshold energy: 20 eV
Fraction with E above threshold: 0.2757
Fraction with Ez above threshold: 0.1489
Ratio of these fractions: 1.851
Energy transfer factor Ar to Cu: 0.9480
Largest recoil energy W: 474.0 eV
With cutoff, mean E: 16.50 eV
With cutoff, mean Ez: 8.25 eV
With cutoff, p at zero: 0.32203 per eV
With cutoff, fraction Ez above threshold: 0.0957
Cascade parameter m: 0.1
With this m, fraction Ez above threshold: 0.2180
Over-cosine exponent n: 1.5
With this n, peak of Ez density: 0.307 eV
With this n, fraction Ez above threshold: 0.1645
Under-cosine exponent n: 0.8
Its density ratio, Ez = 1e-6 U to 1e-4 U: 1.585
Gas pressure: 0.1 mTorr
Gas temperature: 300 K
Collision cross-section (rough): 0.25 nm^2
Target-substrate distance: 10 cm
Mean free path: 124.3 cm
Distance over mean free path: 0.0805
Fraction arriving unscattered: 0.8615
Unscattered flux, peak of Ez density: 0.197 eV
Unscattered flux, fraction Ez above threshold: 0.1551
verified
```
